# First-order X-ray diffraction angle of a 30 nm pitch grating

## Problem

A test structure for lithography consists of straight, parallel, identical lines that repeat with a pitch of 30 nm. A parallel beam of 17 keV X-rays passes through it at normal incidence. A flat detector stands 5.0 m behind the grating, perpendicular to the direct beam.

1. Find the angle between the direct beam and the first diffracted beam.
2. Find how far from the direct beam the first-order spot lands on the detector.
3. Decide whether replacing the sine of the angle by the angle itself is acceptable here.
4. Decide whether the width of the lines, as distinct from their pitch, affects the answer.

The pitch \(d\) is the distance from one line to the same point on the next line, so it includes both the line and the space. The angle \(\theta\) is measured from the direct beam, in the plane containing that beam and the direction across the lines.

## Hints

**Hint 1.** The grating responds to a wavelength, but the beam is specified by a photon energy. Which relation connects the two?

**Hint 2.** At normal incidence a wavefront reaches all the lines at the same moment. Any phase difference at the detector must therefore arise after the grating. Compare the distances from two neighbouring lines to a distant point.

**Hint 3.** Two waves reinforce each other when their paths differ by a whole number of wavelengths. If this holds for one pair of neighbours, what follows for all the other pairs?

**Hint 4.** For question 3, write \(\sin\theta\approx\theta-\theta^3/6\) and estimate the cubic term.

**Hint 5.** For question 4, divide each line into narrow strips. The wave from one whole line is the sum over its strips, and this sum is the same for every line apart from a phase.

## Solution

### From photon energy to wavelength

A photon of frequency \(\nu\) has energy \(E=h\nu\), and light in vacuum obeys \(c=\lambda\nu\). Eliminating the frequency gives

\[
\lambda=\frac{hc}{E}.
\]

In SI units the energy of 17 keV is \(2.7237\times10^{-15}\) J, so

\[
\lambda=\frac{(6.62607\times10^{-34}\ \mathrm{J\,s})(2.997925\times10^{8}\ \mathrm{m/s})}{2.7237\times10^{-15}\ \mathrm{J}}
=7.293\times10^{-11}\ \mathrm{m}.
\]

This is 0.07293 nm, about four hundred times smaller than the pitch. A small diffraction angle is therefore to be expected.

### The path difference between neighbouring lines

Place two neighbouring lines at \(-d/2\) and \(+d/2\) on an axis across the grating. Let the detector point have coordinate \(x\) along this axis and lie at a distance \(L\) behind the grating. Its distances \(r_-\) and \(r_+\) from the two lines obey

\[
r_-^2=\left(x+\frac d2\right)^2+L^2,\qquad
r_+^2=\left(x-\frac d2\right)^2+L^2 .
\]

On subtraction the terms \(x^2\), \(d^2/4\) and \(L^2\) cancel, which leaves

\[
r_-^2-r_+^2=2xd .
\]

The left side factorizes as \((r_--r_+)(r_-+r_+)\), so

\[
r_--r_+=\frac{2xd}{r_-+r_+}.
\]

Let \(r\) be the distance from the midpoint of the pair to the detector point. Since \(r\) is enormously larger than \(d\), the denominator is very nearly \(2r\). With \(x/r=\sin\theta\), the path difference becomes

\[
r_--r_+\approx d\sin\theta .
\]

For positive \(\theta\) the line on the positive side is nearer to the detector point, as the sign shows.

### Adding the waves from all the lines

A wave that travels a distance \(r\) acquires the phase \(2\pi r/\lambda\). From one line to the next, in the positive direction, the path shortens by \(d\sin\theta\). The phase therefore falls by

\[
\varphi=\frac{2\pi d\sin\theta}{\lambda}.
\]

For \(N\) lines, the sum of the phase factors is a geometric series:

\[
S=\sum_{n=0}^{N-1}e^{-in\varphi}
=\frac{1-e^{-iN\varphi}}{1-e^{-i\varphi}} .
\]

To find its size, take half of each phase out of the numerator and the denominator. Since \(1-e^{-ia}=2i\,e^{-ia/2}\sin(a/2)\),

\[
|S|^2=\frac{\sin^2(N\varphi/2)}{\sin^2(\varphi/2)} .
\]

When \(\varphi=2\pi m\), with \(m\) an integer, every term of the original sum equals 1. Then \(|S|^2=N^2\), the largest value that \(N\) terms of unit size can give. This condition reads

\[
d\sin\theta_m=m\lambda .
\]

The direct beam is \(m=0\), and \(m=1\) is the first order. There is a matching beam with \(m=-1\) at the same angle on the other side.

The first zero beside a maximum occurs when \(N\varphi/2\) has grown by \(\pi\), so that \(\varphi\) has grown by \(2\pi/N\). In terms of \(\sin\theta\) this is a step of \(\lambda/(Nd)\). More lines make the beam sharper, but they leave the condition for its direction unchanged.

### The angle and the spot

For the first order,

\[
\sin\theta_1=\frac{\lambda}{d}
=\frac{0.07293\ \mathrm{nm}}{30\ \mathrm{nm}}
=2.431\times10^{-3}.
\]

Taking the inverse sine gives the answer to question 1:

\[
\theta_1=2.43\ \mathrm{mrad}\quad(0.139^\circ).
\]

The detector is perpendicular to the direct beam. The distance \(L\) and the displacement \(x_1\) are therefore the two short sides of a right triangle, and

\[
x_1=L\tan\theta_1=(5.0\ \mathrm{m})(2.431\times10^{-3})=12.16\ \mathrm{mm}.
\]

This answers question 2. This small angle becomes a displacement of more than a centimetre because the detector is far away.

The angle \(\theta_1\) is the full deflection of the beam. In crystal diffraction the full deflection is often written \(2\vartheta\). In that notation \(\vartheta\) would be 1.22 mrad, and the two numbers describe the same beam.

### Is the small-angle form good enough?

Write \(s=\lambda/d\), so that the exact condition is \(\sin\theta_1=s\). Expanding the sine to third order gives

\[
\theta_1-\frac{\theta_1^3}{6}\approx s
\quad\Longrightarrow\quad
\theta_1\approx s+\frac{\theta_1^3}{6}\approx s+\frac{s^3}{6}.
\]

In the last step \(\theta_1\) was replaced by \(s\) inside the cubic term, which changes the result only at fifth order. The simple estimate \(\theta_1\approx\lambda/d\) is therefore too small by

\[
\frac{s^3}{6}=\frac{(2.431\times10^{-3})^3}{6}=2.39\times10^{-9}\ \mathrm{rad},
\]

or 2.39 nrad. Relative to the angle itself this is \(s^2/6\), about one part in a million. The approximation is acceptable here, which answers question 3.

### Does the line width matter?

Let each line have width \(w\), and let \(\xi\) be the position of a strip measured from the centre of its line. A strip at \(\xi\) has a path shorter by \(\xi\sin\theta\) than the centre. The average over one line is

\[
A=\frac1w\int_{-w/2}^{w/2}e^{-2\pi i\xi\sin\theta/\lambda}\,d\xi
=\frac{\sin u}{u},\qquad u=\frac{\pi w\sin\theta}{\lambda}.
\]

The imaginary part of the integrand is odd in \(\xi\) and integrates to zero; the cosine gives the result shown. Every line contributes the same factor \(A\), so the total intensity is proportional to \(A^2|S|^2\). The wave from a whole line is proportional to the width times this average, so the width affects the brightness through the product \(wA\), while the pitch sets the direction through \(S\). In the limit of many lines the width has no effect on the angle.

For a finite grating there is a small correction. The factor \(A^2\) slopes downwards across the first-order peak, so the product has its maximum slightly to one side. To find the shift, set \(\varphi=2\pi+\delta\) with \(N\delta\) small. Expanding both sines in \(|S|^2\) to third order gives

\[
\ln\frac{|S|^2}{N^2}\approx-\frac{(N^2-1)\,\delta^2}{12}.
\]

Since \(u=(w/d)\,\varphi/2\), the slope of the other factor at the order is

\[
g=\frac{d\ln A^2}{d\varphi}
=\frac wd\left(\cot u-\frac1u\right),\qquad u=\frac{\pi w}{d}.
\]

At the maximum of the product the two slopes cancel:

\[
-\frac{(N^2-1)\,\delta}{6}+g=0
\quad\Longrightarrow\quad
\delta=\frac{6g}{N^2-1}.
\]

Because \(\varphi\) is proportional to \(\sin\theta\), the relative shift of the peak is \(\delta/2\pi\). Take \(N=200\). For 15 nm lines, \(u=\pi/2\) and \(g=-1/\pi\), so

\[
\frac{\delta}{2\pi}=-\frac{3}{\pi^2(200^2-1)}=-7.6\times10^{-6}.
\]

Multiplied by 2.431 mrad, this is a shift of about 18 nrad towards the direct beam. For 10 nm lines, \(u=\pi/3\) and \(g=-0.126\), and the same steps give about 7 nrad. For comparison, the distance from the peak to its first zero is \(2.431\ \mathrm{mrad}/200\), or about 12 µrad.

The peak can also be located numerically without using the grating condition. Represent each of the 200 lines by eight points, add the waves with their exact distances to the detector at 5.0 m, and search for the brightest angle between 0.5 and 4 mrad. The result is 2.4310 mrad for 15 nm lines and 2.4311 mrad for 10 nm lines. The grating condition gives 2.431065 mrad when two more digits are kept. This lies just above the rounding boundary at 2.43105 mrad. A shift of 18 nrad, or 0.000018 mrad, crosses the boundary, while a shift of 7 nrad does not. The difference in the last digit is thus accounted for, and it is far too small to matter for question 1.

### When the result needs changing

**The beam is tilted.** Suppose the incident beam makes an angle \(\alpha\) with the normal, in the plane across the lines. The wave then reaches each line later than the previous one by a path \(d\sin\alpha\). If the diffracted beam leaves at \(\alpha+\theta\) from the normal, the net path difference gives

\[
d\left[\sin(\alpha+\theta)-\sin\alpha\right]=m\lambda .
\]

For small \(\theta\) the bracket is approximately \(\theta\cos\alpha\), so the first-order deflection becomes \(\theta\approx\lambda/(d\cos\alpha)\). The beam sees a pitch shortened by projection. A tilt of \(1^\circ\) raises the deflection by a fraction of about \(\alpha^2/2=1.5\times10^{-4}\), so moderate care in alignment is enough for the present answer.

**Alternate lines differ.** If every second line has a different width or is displaced, the structure repeats after \(2d=60\) nm instead of 30 nm. The condition with the true period then allows a beam at \(\sin\theta=\lambda/(2d)\), near 1.22 mrad. The beam at 2.43 mrad remains an allowed order, but it is now the second. If the beam contains only the one wavelength, light at half the expected angle is therefore a sign that neighbouring lines differ, for example in shape or material, or are unevenly spaced.

**The lit area is wide.** The path difference \(d\sin\theta\) was found for one pair of lines. For a line at distance \(X\) from the centre of the grating, the next term in the expansion of its distance to the detector is \(X^2\cos^2\theta/(2r)\). The corresponding phase is small if

\[
\frac{\pi X^2}{\lambda L}\ll1 .
\]

The 200 lines above span 6 µm, so \(X\) reaches 3 µm and the phase is about 0.08 rad. For a beam 100 µm wide, \(X\) reaches 50 µm and the phase is about 20 rad, so the condition fails. The direction of the order is still the same: a periodic grating gives the wave behind it a component that varies as \(e^{2\pi ix/d}\), and a plane wave with this variation travels at \(\sin\theta=\lambda/d\). What changes is the spot, whose size is now set mainly by the width of the beam and not by the number of lines. A spot of roughly 0.1 mm is still well separated from the direct beam, 12.16 mm away.

## Variation 1: a wavelength equal to half the pitch

*Keep the 30 nm pitch, but use a wavelength of 15 nm. Find the first-order angle and compare it with the small-angle estimate.*

The grating condition gives

\[
\sin\theta_1=\frac{15\ \mathrm{nm}}{30\ \mathrm{nm}}=\frac12,
\qquad \theta_1=30^\circ .
\]

The small-angle estimate is \(\theta_1\approx0.5\) rad, which is \(28.65^\circ\). It is too small by \(1.35^\circ\), or 4.5% of the correct angle. The cubic correction \(s^3/6=0.0208\) rad supplies \(1.19^\circ\) of the difference, and higher terms of the series supply the rest.

The same summation of waves from 200 lines, now searched between 0.25 and 0.8 rad, has its brightest direction at \(30.000^\circ\). The sine thus belongs to the geometry of the path difference, and it can be dropped only when \(\lambda/d\) is small.

This case also shows where orders end. The second order would need \(\sin\theta_2=1\), a beam that runs along the grating surface. The third would need a sine of 1.5, so no such beam can travel away from the grating.

## Variation 2: the pitch from a measured spot

*With 17 keV X-rays and the detector at 5.0 m, the first-order spot is found 12.16 mm from the direct beam. Find the pitch, and see how errors in the measurement affect it.*

The angle follows from the triangle between grating and detector:

\[
\tan\theta_1=\frac{12.16\ \mathrm{mm}}{5000\ \mathrm{mm}}=2.432\times10^{-3}.
\]

At this small angle the sine and the tangent agree to the digits shown. Therefore

\[
d=\frac{\lambda}{\sin\theta_1}
=\frac{0.07293\ \mathrm{nm}}{2.432\times10^{-3}}
=29.99\ \mathrm{nm}.
\]

The difference from 30 nm comes from rounding the spot position to 0.01 mm. To see this, use the small-angle form \(d\approx\lambda L/x_1\). Taking the logarithm and then small changes gives

\[
\frac{\Delta d}{d}\approx\frac{\Delta\lambda}{\lambda}+\frac{\Delta L}{L}-\frac{\Delta x_1}{x_1}.
\]

Rounding can change \(x_1\) by up to 0.005 mm, a fraction of \(4\times10^{-4}\). The pitch can then change by up to about 0.012 nm, which covers the difference found.

The same formula shows what a pitch measurement demands. An error of 5 mm in the detector distance is a fraction of \(10^{-3}\) and changes the pitch by 0.03 nm. Since \(\lambda=hc/E\), a photon energy that is really 0.1% higher than assumed means a wavelength 0.1% shorter, and the assumed value then yields a pitch 0.03 nm too large. The position of the direct beam need not be known separately if both first-order spots are recorded: at normal incidence they lie at \(+x_1\) and \(-x_1\), so half their separation gives \(x_1\).
